# Sign change of the Hartree-Fock inverse compressibility in a two-dimensional electron gas

Let \(N\) electrons occupy an area \(A\) of a plane of zero thickness at zero temperature, with sheet density \(n=N/A\). They have one isotropic parabolic valley of effective mass \(m\) (in units of the free mass), two spin states, and a medium of relative permittivity \(\epsilon\) around them. Effective Hartree units are used: the length is \(a^*=(\epsilon/m)a_0\) and the energy is \(\mathrm{Ha}^*=(m/\epsilon^2)\,\mathrm{Ha}\), where \(a_0\) is the Bohr radius. In these units the kinetic energy is \(k^2/2\) and the interaction is \(1/r\), whose two-dimensional Fourier transform is \(v(q)=2\pi/q\). A uniform positive background of the same density \(n\) neutralizes the electrons. The spacing parameter \(r_s\) is defined by \(n=1/(\pi r_s^2)\).

The Hartree-Fock state considered is the determinant in which each spin fills the plane waves with \(k<k_F\). Translation invariance makes the Hartree-Fock potential diagonal in \(k\), so this determinant is a self-consistent solution; it need not be the one of lowest energy. Counting both spins gives

\[
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}=\frac{\sqrt2}{r_s},\qquad \frac{dk_F}{dn}=\frac{\pi}{k_F}.
\]

With \(e(n)\) the energy per area and \(\mu=de/dn\) the chemical potential, the pressure at fixed \(N\) is

\[
P=-\frac{d}{dA}\left[A\,e(N/A)\right]=-e+n\mu .
\]

Hence \(dP/dn=-\mu+\mu+n\,d\mu/dn=n\,d\mu/dn\). The compressibility \(K\) is defined by \(1/K=-A\,dP/dA\), and since \(A\,dn/dA=-n\) at fixed \(N\),

\[
\frac1K=n\frac{dP}{dn}=n^2\frac{d\mu}{dn}.
\]

The sign of \(1/K\) is therefore the sign of \(d\mu/dn\). The direct Coulomb energy of the uniform electrons is cancelled by the background at every \(n\), which leaves kinetic and exchange energy.

The kinetic energy per area is

\[
e_{\rm kin}=2\int_0^{k_F}\frac{2\pi k\,dk}{(2\pi)^2}\,\frac{k^2}{2}=\frac{k_F^4}{8\pi}=\frac{\pi n^2}{2},
\]

so \(\mu_{\rm kin}=\pi n=k_F^2/2\), the Fermi energy \(E_F\). Its slope \(\pi\) is independent of density, because the density of states of a parabolic band in two dimensions is constant.

Exchange acts between equal spins. With \(D\) the Fermi disc,

\[
e_x=-\frac12\sum_\sigma\int_D\!\frac{d^2k}{(2\pi)^2}\int_D\!\frac{d^2k'}{(2\pi)^2}\,v(|\mathbf k-\mathbf k'|),\qquad
\Sigma_x(k)=-\int_D\!\frac{d^2k'}{(2\pi)^2}\,v(|\mathbf k-\mathbf k'|).
\]

Raising \(k_F\) by \(dk_F\) adds a thin ring to each disc. The two rings contribute equally, since the integrand is symmetric, and this factor 2 cancels the \(1/2\). The sum over spins gives another 2:

\[
de_x=2\,\frac{2\pi k_F\,dk_F}{(2\pi)^2}\,\Sigma_x(k_F)=\frac{k_F\,dk_F}{\pi}\,\Sigma_x(k_F)=\Sigma_x(k_F)\,dn .
\]

Thus the exchange part of \(\mu\) is the exchange self-energy at the Fermi circle. To evaluate it, put the origin of \(\mathbf q=\mathbf k'-\mathbf k\) at a point \(\mathbf k\) on the circle and measure the angle \(\phi\) from the inward normal. The condition \(|\mathbf k+\mathbf q|<k_F\) reads \(q^2-2k_Fq\cos\phi<0\), or \(0<q<2k_F\cos\phi\) with \(|\phi|<\pi/2\). The factor \(q\) of the area element cancels the \(1/q\) of the interaction:

\[
\Sigma_x(k_F)=-\frac1{4\pi^2}\int_{-\pi/2}^{\pi/2}\!d\phi\int_0^{2k_F\cos\phi}\!q\,dq\,\frac{2\pi}{q}
=-\frac1{2\pi}\int_{-\pi/2}^{\pi/2}\!2k_F\cos\phi\,d\phi=-\frac{2k_F}{\pi}.
\]

Integrating this over density gives

\[
e_x=-\frac{2\sqrt{2\pi}}{\pi}\int_0^n\!\sqrt{n'}\,dn'=-\frac{4\sqrt{2\pi}}{3\pi}\,n^{3/2},\qquad
\frac en=\frac1{2r_s^2}-\frac{4\sqrt2}{3\pi r_s}.
\]

The chemical potential is \(\mu=\pi n-2k_F/\pi\). Differentiating with \(dk_F/dn=\pi/k_F\),

\[
\boxed{\frac{d\mu}{dn}=\pi-\frac{2}{k_F}=\pi-\sqrt2\,r_s,\qquad \frac{K_0}{K}=1-\frac{\sqrt2\,r_s}{\pi}}
\]

where \(1/K_0=\pi n^2\) belongs to free electrons. The derivative is positive for \(r_s<\pi/\sqrt2\), zero at \(r_s=\pi/\sqrt2=2.2214\), where \(k_F=2/\pi\), and negative beyond. When the energy is built instead from the real-space one-body density matrix and differentiated twice numerically, the zero is found at 2.2213.

In the dense limit \(r_s\to0\) the free value returns. As the density falls, the kinetic slope stays at \(\pi\) while the exchange slope grows in magnitude as \(n^{-1/2}\), so within this model the sign change is unavoidable. An added electron raises the Fermi energy that the next one must pay, but it also lowers the exchange self-energy at the Fermi circle, and in a dilute gas the second change is the larger.

It would be wrong to read \(d\mu/dn\) as the inverse density of states of the Hartree-Fock band. For \(k<k_F\), a ray from \(\mathbf k\) at angle \(\phi\) to \(\mathbf k\) meets the Fermi circle at \(q=-k\cos\phi+\sqrt{k_F^2-k^2\sin^2\phi}\). The cosine averages to zero over the full turn, which leaves

\[
\Sigma_x(k)=-\frac1{2\pi}\int_0^{2\pi}\!\sqrt{k_F^2-k^2\sin^2\phi}\;d\phi,\qquad
\frac{d\Sigma_x}{dk}=\frac1{2\pi}\int_0^{2\pi}\!\frac{k\sin^2\phi\;d\phi}{\sqrt{k_F^2-k^2\sin^2\phi}} .
\]

Let \(k=k_F-\delta\) with small \(\delta\). Near each of the two angles \(\phi=\pm\pi/2\), with \(\theta\) the deviation from it, the integrand becomes \(1/\sqrt{\theta^2+2\delta/k_F}\), whose integral is \(\ln(k_F/\delta)\) plus a constant. The slope therefore grows as \((1/\pi)\ln(k_F/\delta)\), by \(\ln10/\pi=0.733\) for each decade of \(\delta\). The mean slope between \(k_F-\delta\) and \(k_F\) grows at the same rate, since the average of \(\ln(k_F/\delta')\) over \(0<\delta'<\delta\) is \(\ln(k_F/\delta)+1\). Direct integration over the disc gives 0.7325 for the growth of this mean slope from \(\delta=10^{-3}k_F\) to \(10^{-4}k_F\). The band slope at \(k_F\) is thus infinite and the Hartree-Fock density of states vanishes there, yet \(d\mu/dn\) is finite. The reason is that the band itself changes with \(n\). At a fixed \(k\) just inside the Fermi circle, \(\Sigma_x(k)\) falls with \(n\) at a rate that also grows as \(\ln(k_F/\delta)\), and the two logarithms cancel.

A negative \(d\mu/dn\) does not by itself make the gas collapse. A slow density modulation of wave number \(q\) against a rigid background has a stiffness of about \(2\pi/q+d\mu/dn\), and the first term dominates as \(q\to0\). The background that was removed from the definition of \(K\) thus prevents separation into dense and dilute regions of large size.

The result does depend on holding the gas unpolarized. Since exchange couples equal spins alone, the energy splits as \(e=f(n_\uparrow)+f(n_\downarrow)\). A spin species of density \(x\) has Fermi wave number \(\sqrt{4\pi x}\), mean kinetic energy \(\pi x\), and exchange self-energy \(-2\sqrt{4\pi x}/\pi=-4\sqrt{x/\pi}\) at its Fermi circle. Integration of the latter over \(x\) gives

\[
f(x)=\pi x^2-\frac{8}{3\sqrt\pi}x^{3/2},\qquad f''(x)=2\pi-\frac{2}{\sqrt{\pi x}} .
\]

For \(n_{\uparrow,\downarrow}=n(1\pm\zeta)/2\), the two curvatures at \(\zeta=0\) are

\[
\frac{d\mu}{dn}=\frac{d^2}{dn^2}\,2f(n/2)=\frac12f''(n/2),\qquad
\frac{\partial^2e}{\partial\zeta^2}=2\,\frac{n^2}{4}\,f''(n/2)=n^2\frac{d\mu}{dn}.
\]

The unpolarized gas therefore loses its local stability against spin polarization at the same \(r_s=\pi/\sqrt2\) at which the compressibility changes sign. Full polarization wins even earlier. Its energy per electron is \(f(n)/n=1/r_s^2-8/(3\pi r_s)\), which equals the unpolarized value when

\[
\frac1{2r_s^2}=\frac{8-4\sqrt2}{3\pi r_s}\quad\Longrightarrow\quad r_s=\frac{3\pi}{8(2-\sqrt2)}=2.011 .
\]

At this density the energies computed for \(\zeta=0.1,0.2,\dots,0.9\) all lie above the common value at the two ends, so the transition is a jump. Within uniform Hartree-Fock theory the unpolarized gas is thus metastable between 2.011 and 2.221, and the sign change marks the end of this metastable range.

If the spin is left free, the polarized branch holds at lower densities. There \(d\mu/dn=f''(n)=2\pi-2r_s\), which stays positive until \(r_s=\pi\). At the jump itself the polarized chemical potential \(2/r_s^2-4/(\pi r_s)\) exceeds the unpolarized one, \(1/r_s^2-2\sqrt2/(\pi r_s)\), by \(0.0618\,\mathrm{Ha}^*\), so \(\mu\) steps down as \(n\) rises through the transition. None of this is a forecast for real electrons, because correlation is absent.

For an example, take a channel of the kind found in AlGaN/GaN transistors, with the rough values \(m=0.20\) and \(\epsilon=9.5\). Then \(a^*=(9.5/0.20)\,a_0=2.514\) nm and \(\mathrm{Ha}^*=60.30\) meV. The unit of \(d\mu/dn\) is \(60.30\times2.514^2=381\) meV nm², or 3.810 meV per \(10^{12}\) cm\(^{-2}\). The free slope is \(\pi\times3.810=11.97\) in this last unit, which is used for all slopes below. The sign change falls at a mean radius \(2.2214\times2.514=5.58\) nm, hence at

\[
n_c=\frac1{\pi(5.58\ {\rm nm})^2}=1.02\times10^{12}\ {\rm cm^{-2}} .
\]

In the on-state, at \(8\times10^{12}\) cm\(^{-2}\), \(r_s=0.794\) and the exchange slope is \(-\sqrt2\times0.794\times3.810=-4.28\). The sum is 7.69, or 64 % of the free value. Near pinch-off, at \(5\times10^{11}\) cm\(^{-2}\), \(r_s=3.17\), the exchange slope is \(-17.10\) and the sum is \(-5.13\).

A gate at distance \(d\) feels this slope as an added length. The gate voltage \(V\) obeys \(eV=e^2nd/(\epsilon\epsilon_0)+\mu(n)+\text{const}\), so the inverse capacitance per area is \((d+d_\mu)/(\epsilon\epsilon_0)\) with

\[
d_\mu=\frac{\epsilon\epsilon_0}{e^2}\frac{d\mu}{dn}=\frac{a^*}{4\pi}\left(\pi-\sqrt2\,r_s\right),
\]

where the last bracket is in effective units. It gives \(0.40\) nm in the on-state and \(-0.27\) nm near pinch-off, against a gate distance taken as 20 nm.

Real channels are not planes of zero thickness. If the electrons have a depth profile \(\rho(z)\) that is held fixed as \(n\) changes, the interaction becomes \(2\pi F(q)/q\), with \(F(q)=\iint\rho(z)\rho(z')e^{-q|z-z'|}dz\,dz'\). The direct field energy of the profile is set aside here and counted with the gate distance below. The integral over the disc now contains \(F\), and differentiating its upper limit gives

\[
\frac{d\mu}{dn}=\pi+\frac{\pi}{k_F}\frac{d\Sigma_x(k_F)}{dk_F}=\pi-\frac2{k_F}\,w,\qquad
w=\int_0^{\pi/2}F(2k_F\cos\phi)\cos\phi\,d\phi .
\]

For a plane \(F=1\) and \(w=1\). The Fang-Howard profile is \(\rho=\tfrac12b^3z^2e^{-bz}\) for \(z>0\), with mean depth \(3/b\). Writing the larger depth as \(z'+s\) and doubling, with \(x=q/b\),

\[
F=\frac{b^6}{2}\int_0^\infty\!\!\int_0^\infty z'^2(z'+s)^2e^{-2bz'-(b+q)s}\,dz'ds
=\frac{8+9x+3x^2}{8(1+x)^3}.
\]

The parameter \(b\) follows from the energy per electron. The confinement energy is \(b^2/8\). Without depletion charge, the field at depth \(z\) comes from the electrons lying deeper, a fraction \(t(z)=e^{-bz}(1+bz+b^2z^2/2)\), so the field energy is \(2\pi n\int_0^\infty t^2dz=33\pi n/(8b)\). The minimum of the sum is at \(b^3=33\pi n/2\).

At \(n_c\) the mean depth is 5.04 nm and \(w=0.43\): with the profile held fixed, thickness removes more than half of the exchange slope, and the sum becomes \(11.97-0.429\times11.97=6.83\) instead of zero. Near pinch-off \(w=0.46\), and the ideal \(-5.13\) becomes \(+4.11\). The sign change moves to \(r_s=4.5\), or \(2.5\times10^{11}\) cm\(^{-2}\). These values belong to the fixed profile. A profile that follows the density narrows as \(n\) rises, which strengthens exchange, so the slopes are then smaller (about 4.6 at \(n_c\) and 1.0 near pinch-off) and the sign change comes at a higher density, about \(4.3\times10^{11}\) cm\(^{-2}\). All these numbers also depend on the trial shape. The self-consistent Hartree profile is about 4 % narrower and gives 6.5 and 3.6 at \(n_c\) and near pinch-off when held fixed, and 4.3 and 0.6 when it follows the density.

The confinement energy and the direct field energy of the profile, left out of these slopes, add to the gate distance. Here the profile is allowed to follow the density. At the minimum the field energy is \(b^2/4\), so the energy per area is \(3nb^2/8\), which varies as \(n^{5/3}\). Its second derivative is \(\tfrac{10}{9}\,(3b^2/8)/n=55\pi/(8b)\). Division by \(4\pi\) gives a length \(55/(32b)\), which is \(55/96\) of the mean depth, or 3.7 nm near pinch-off for a depth of 6.40 nm. This is far more than the \(-0.27\) nm of the ideal gas. A negative compressibility could therefore be inferred from such a gate capacitance only after this larger electrostatic part had been subtracted accurately.

At the two lower densities a temperature of 300 K matters even more. For free electrons \(n=(T/\pi)\ln(1+e^{\mu/T})\), with \(T\) the thermal energy, so \(dn/d\mu=(1/\pi)/(1+e^{-\mu/T})\). Eliminating \(\mu\) through \(e^{\mu/T}=e^{\pi n/T}-1\) gives

\[
\left(\frac{d\mu}{dn}\right)_{\rm free}=\frac{\pi}{1-e^{-E_F/T}},\qquad E_F=\pi n .
\]

At 300 K the thermal energy is 25.85 meV, while \(E_F=12.22\) meV at \(n_c\). The free slope rises to \(11.97/(1-e^{-0.473})=31.8\). The exchange slope, taken to first order in the interaction with thermal occupations at fixed \(n\), is \(-13.1\), and the sum is \(+18.7\). Near pinch-off the sum is \(+43\). Since the Coulomb energy \(60.3/2.22=27\) meV at \(n_c\) is as large as the thermal energy, these sums are estimates of size. Heating strengthens the exchange slope in the on-state (from \(-4.28\) to \(-4.64\)) and at \(n_c\), but weakens it near pinch-off (from \(-17.10\) to \(-14.57\)).

Three further omissions can be estimated. Correlation, from the Tanatar-Ceperley fit for the unpolarized plane gas, adds \(-0.12\) in the on-state and \(-1.2\) at \(n_c\), and moves the ideal sign change to \(r_s=2.03\). Image charges in the gate multiply the interaction by \(1-e^{-2qd}\) and lower the exchange slope by less than 1 % at the three densities. For a rough low-temperature mobility of 5000 cm²/Vs, the scattering time \(\tau\), equal to mobility times mass over charge, gives \(\hbar/\tau=1.16\) meV. This is a tenth of \(E_F\) at \(n_c\) and a fifth near pinch-off. If the scattering comes mainly from charges some distance away from the electrons, the levels are broadened by more than this, because small-angle scattering broadens them but hardly affects the mobility. At \(n_c\) and near pinch-off the broadening can then become comparable to \(E_F\), and a uniform gas becomes a doubtful picture.

Set beside the real device, the on-state density is of the usual order for a GaN power or radio-frequency transistor, and there the ideal slope is positive and hardly changed by heating to 300 K, though thickness with a fixed profile raises it from 7.7 to 10.5. The sign change belongs to the last part of the turn-off. A working transistor breaks the assumptions of zero temperature and zero thickness, and for the numbers used here, with correlation left out, either one alone restores a positive slope at \(n_c\) and at \(5\times10^{11}\) cm\(^{-2}\). At the lower of these densities the margin left by thickness alone is small: with a profile that follows the density the slope is about 1.0 (0.6 for the self-consistent shape), less than the size of the correlation part of the plane gas there, \(-2.5\), so its sign at zero temperature is not settled by these estimates. All these numbers assume a single subband, which is a serious limit. Without depletion charge, the self-consistent Hartree field of the electrons binds only the lowest level, and the gap to the unbound states above it is only about 43 meV in the on-state, 11 meV at \(n_c\) and 7 meV near pinch-off (the Fang-Howard trial profile would give 54, 14 and 9 meV). The first is less than \(E_F\), and the other two are less than the thermal energy at 300 K. These gaps leave out exchange, which lowers the occupied states at the Fermi circle by about 40, 16 and 12 meV. The on-state Fermi level then still lies above the gap, while at the two lower densities the comparison with the thermal energy is only one of order of magnitude. The single-subband picture therefore needs an additional confining field from the layers below the channel, which would also change the profile. Higher subbands, depletion charge and the combined action of these corrections have not been included. Most of the values quoted are in the numerical output.

## Calculated quantities

```
r_s at sign change, numerical: 2.2213; pi/sqrt2: 2.2214
k_F at sign change: 0.6366 1/a*
self-energy slope growth per decade: 0.7325 Ha* a*
r_s of full polarization in HF: 2.0111
drop of mu there as n rises: 0.0618 Ha* = 3.73 meV
r_s at sign change with correlation: 2.034
r_s at sign change with thickness: 4.531
inputs: mass 0.20 m_e, permittivity 9.5
inputs: gate 20 nm, mobility 5000 cm2/Vs
a*: 2.5136 nm; Ha*: 60.30 meV
unit of dmu/dn: 3.8100 meV per 1e12 cm^-2
critical density, ideal: 1.0209e+12 cm^-2
critical density, correlation: 1.218e+12 cm^-2
critical density, thickness: 2.453e+11 cm^-2
HF polarization density: 1.246e+12 cm^-2
kT at 300 K: 25.85 meV
disorder broadening hbar/tau: 1.16 meV
dmu/dn below in meV per 1e12 cm^-2
[on-state] n: 8.000e+12 cm^-2, r_s: 0.7936
  E_F: 95.76 meV, K0/K: 0.6428
  free: 11.969, exchange: -4.276, sum: 7.694
  equivalent length: 0.404 nm
  mean depth of profile: 2.54 nm
  exchange factor, thickness: 0.3452, gate: 0.9997
  sum with thickness: 10.493
  correlation part: -0.115
  300 K free: 12.27, exchange: -4.64, sum: 7.63
[critical] n: 1.021e+12 cm^-2, r_s: 2.2214
  E_F: 12.22 meV, K0/K: -0.0000
  free: 11.969, exchange: -11.969, sum: -0.000
  equivalent length: -0.000 nm
  mean depth of profile: 5.04 nm
  exchange factor, thickness: 0.4293, gate: 0.9975
  sum with thickness: 6.831
  correlation part: -1.215
  300 K free: 31.78, exchange: -13.08, sum: 18.70
[pinch-off] n: 5.000e+11 cm^-2, r_s: 3.1743
  E_F: 5.98 meV, K0/K: -0.4289
  free: 11.969, exchange: -17.103, sum: -5.134
  equivalent length: -0.270 nm
  mean depth of profile: 6.40 nm
  exchange factor, thickness: 0.4596, gate: 0.9949
  sum with thickness: 4.108
  correlation part: -2.482
  300 K free: 57.92, exchange: -14.57, sum: 43.35
```
